# Does a tiny Richardson constant mean a tiny effective mass?

**Question**

Suppose the saturation current of an n-type In2O3 Schottky contact, analysed between 300 and 400 K, gives a straight Richardson plot. The slope corresponds to a barrier of 0.80 eV, and the intercept to a Richardson constant of $8.6\times10^{-3}$ A/cm²K². The textbook constant is proportional to the effective mass, so I would infer a mass of about $7\times10^{-5}$ free-electron masses. That looks absurd for this material. Could a thin oxide under the metal be responsible? I would have expected a tunnelling layer to spoil the straight line or change the barrier.

**Answer**

Yes, it could. If the layer transmits the same fraction $\theta$ of the arriving electrons at every relevant energy, it lowers the intercept and leaves the slope alone. The plot then gives the product $\theta m^*$, not $m^*$.

**Counting the electrons**

Take one isotropic parabolic band of mass $m^*$. Measure the electron energy $E=E_x+E_p$ from the band edge at the interface, where $E_x$ belongs to motion towards the metal and $E_p$ to motion parallel to the interface. This edge lies $\Phi$ above the metal Fermi level, and $\Phi$ is taken as independent of temperature. Forward bias $V>0$ is assumed to fall in the semiconductor, and both sides have temperature $T$. With two spin states, the net current density is

$$J=\frac{2q}{(2\pi)^3}\int_{k_x>0}d^3k\;\frac{\hbar k_x}{m^*}\,\theta\,(f_s-f_m).$$

The same $\theta$ appears in both directions, so the current vanishes at $V=0$. For $\Phi-qV\gg k_BT$ the occupations are Boltzmann factors,

$$f_s=e^{-(E+\Phi-qV)/k_BT},\qquad f_m=e^{-(E+\Phi)/k_BT},$$

and their difference is $e^{-(E+\Phi)/k_BT}(e^{qV/k_BT}-1)$.

For the normal direction, $dE_x=(\hbar^2k_x/m^*)\,dk_x$, hence

$$\int_0^\infty dk_x\frac{\hbar k_x}{m^*}e^{-E_x/k_BT}
=\frac1\hbar\int_0^\infty dE_x\,e^{-E_x/k_BT}=\frac{k_BT}{\hbar}.$$

The mass has cancelled: heavy electrons are slower but have more states. In the two parallel directions, $2\pi k_p\,dk_p=(2\pi m^*/\hbar^2)\,dE_p$, which gives $2\pi m^*k_BT/\hbar^2$. The mass in the Richardson constant therefore counts parallel states. Multiplying the factors and using $\hbar=h/2\pi$,

$$\frac{2q}{8\pi^3}\,\frac{k_BT}{\hbar}\,\frac{2\pi m^*k_BT}{\hbar^2}
=\frac{q m^*k_B^2T^2}{2\pi^2\hbar^3}
=\frac{4\pi q m^*k_B^2}{h^3}T^2\equiv A^*T^2.$$

For constant $\theta$ this yields

$$J=J_s\left(e^{qV/k_BT}-1\right),\qquad J_s=\theta A^*T^2e^{-\Phi/k_BT},$$

$$\ln\frac{J_s}{T^2}=\ln(\theta A^*)-\frac{\Phi}{k_BT}.$$

The line is straight, its slope gives $\Phi$, and its intercept gives $A_{\rm app}=\theta A^*$. Because $A^*\propto m^*$, a contact with parameters $(m^*,\theta)$ has the same current at every $T$ and $V$ as one with $(\theta m^*,1)$. Within this model, no set of current-voltage-temperature data can separate them.

**Where the small fraction comes from**

Let the layer have thickness $\delta$, electron mass $m_i$ and height $\chi$ above the interface band edge. Keeping the tunnelling exponential and, for now, dropping its prefactor,

$$\theta=e^{-2\kappa\delta},\qquad \kappa=\frac{\sqrt{2m_i\chi}}{\hbar}.$$

I use rough values for In2O3 under an alumina-like film: $m^*=0.20\,m_0$, $\Phi=0.80$ eV, $\chi=2.0$ eV, $m_i=0.30\,m_0$, $\delta=1.0$ nm. In2O3 suits the question because its conduction band has a single, nearly isotropic minimum, so neither a valley sum nor a mass tensor enters $A^*$. Then

$$\kappa=3.968\ {\rm nm^{-1}},\qquad \theta=e^{-7.937}=3.57\times10^{-4},$$

$$A^*=24.0\ {\rm A/cm^2K^2},\qquad A_{\rm app}=\theta A^*=8.59\times10^{-3}\ {\rm A/cm^2K^2}.$$

The naive mass is $0.20\,\theta=7.1\times10^{-5}$ in units of $m_0$, although the mass put in was 0.20.

The plot can be redone by hand from two currents, obtained by numerical integration over $\mathbf k$ with Fermi occupations: $J_s=2.810\times10^{-11}$ A/cm² at 300 K and $1.144\times10^{-7}$ A/cm² at 400 K. The slope gives

$$\Phi=\frac{\ln\left[(1.144\times10^{-7}/400^2)/(2.810\times10^{-11}/300^2)\right]}{1/(k_B\,300\,{\rm K})-1/(k_B\,400\,{\rm K})}
=\frac{7.736}{9.670\ {\rm eV^{-1}}}=0.800\ {\rm eV}.$$

A different error arises if one takes a current at one temperature and assumes the full $A^*$. Solving $\theta A^*T^2e^{-\Phi/k_BT}=A^*T^2e^{-\Phi_1/k_BT}$ gives

$$\Phi_1=\Phi+k_BT\ln\frac1\theta=0.80+0.02585\times7.937=1.005\ {\rm eV}$$

at 300 K. The lost transmission is then misread as extra barrier height.

**How constant is the transmission?**

The parallel wave vector is conserved, so parallel motion costs $E_pm^*/m_i$ inside the layer. The height left to tunnel through is

$$\chi-E_x-E_p+E_p\frac{m^*}{m_i}=\chi-E_x-rE_p,\qquad r=1-\frac{m^*}{m_i}.$$

For energies small compared with $\chi$, expand the square root in the exponent:

$$-2\kappa\delta\sqrt{1-\frac{E_x+rE_p}{\chi}}
\simeq-2\kappa\delta+\frac{E_x+rE_p}{\varepsilon_0},\qquad
\varepsilon_0=\frac{\chi}{\kappa\delta}.$$

Averaging with the weights $e^{-E_x/k_BT}dE_x/k_BT$ and $e^{-E_p/k_BT}dE_p/k_BT$ gives

$$\theta_{\rm eff}=\frac{\theta}{(1-k_BT/\varepsilon_0)(1-rk_BT/\varepsilon_0)}.$$

Here $\varepsilon_0=0.504$ eV and $r=1/3$, so the current at 300 K rises by 7%. Constancy needs $k_BT\ll\varepsilon_0$. Since $\varepsilon_0\propto1/\delta$, the approximation worsens for thicker layers. A fit to currents integrated with the unexpanded exponential gives $A_{\rm app}=1.02\times10^{-2}$ A/cm²K² and a barrier of 0.8025 eV.

The prefactor matters more. At an abrupt interface, $\psi$ and $\psi'/m$ are continuous. Let $u_1=k_1/m^*$, $u_2=\kappa/m_i$ and $u_3=k_3/m_3$ refer to semiconductor, layer and metal, with $\kappa$ now taken at the electron's energy and the semiconductor band taken as flat in front of the layer. For a thick layer the wave returning to the first interface is negligible. A unit incoming wave with reflected amplitude $\rho$ then excites the layer amplitude $t_1$:

$$1+\rho=t_1,\quad iu_1(1-\rho)=-u_2t_1
\;\Rightarrow\;t_1=\frac{2u_1}{u_1+iu_2}.$$

At the metal, let $a$ and $b$ be the decaying and growing amplitudes and $t$ the transmitted one:

$$a+b=t,\quad -u_2(a-b)=iu_3t
\;\Rightarrow\;t=\frac{2u_2a}{u_2-iu_3},\qquad a=t_1e^{-\kappa\delta}.$$

The transmitted fraction of the flux is $(u_3/u_1)|t|^2$, that is,

$$D=\frac{16\,u_1u_3u_2^2}{(u_1^2+u_2^2)(u_3^2+u_2^2)}\,e^{-2\kappa\delta}.$$

At threshold $u_1\propto\sqrt{E_x}$, so $D$ vanishes there. Strictly energy-independent transmission is thus an idealization, even for a thin, high layer.

**What the heat flow adds**

For any temperature-independent transmission $D(E_x,E_p)$, write $\beta=1/k_BT$. Changing variables from wave vectors to energies leaves a temperature-independent constant $C$:

$$\frac{J_s}{T^2}=Ck_B^2\beta^2\int dE_x\,dE_p\,D\,e^{-\beta(\Phi+E_x+E_p)}.$$

Differentiating the logarithm,

$$-\frac{d\ln(J_s/T^2)}{d\beta}=\Phi+\langle E\rangle-2k_BT,$$

where $\langle E\rangle$ is averaged over the transmitted flux. Each net electron brings the heat $\Phi+\langle E\rangle$, measured from the metal Fermi level. With constant transmission, each of the two energies averages to $k_BT$, so the heat per electron is $\Phi+2k_BT=0.860$ eV at 350 K. It contains neither $\theta$ nor $m^*$: charge and heat currents fall by the same factor.

If $D\propto\sqrt{E_x}$, then $\langle E_x\rangle=\tfrac32k_BT$ and the slope rises by $k_BT/2$, or 15 meV at 350 K. Including the growth of the exponential, $D\propto\sqrt{E_x}\,e^{(E_x+rE_p)/\varepsilon_0}$, changes the averages to $\langle E_x\rangle=\tfrac32/(\beta-1/\varepsilon_0)$ and $\langle E_p\rangle=1/(\beta-r/\varepsilon_0)$. To first order in $k_BT/\varepsilon_0$ this adds $(\tfrac32+r)(k_BT)^2/\varepsilon_0=3.3$ meV. The remaining energy dependence of the matching factors is left to the numerical calculation. Full numerical wave matching, still with a flat semiconductor band and with a metal of free-electron mass and 5 eV Fermi energy, gives 0.878 eV of heat per electron and a local slope of $0.878-0.060=0.818$ eV. Its Richardson fit gives $A_{\rm app}=1.8\times10^{-2}$ A/cm²K², about twice $\theta A^*$. The naive mass is then $1.5\times10^{-4}\,m_0$, still more than a thousand times too small.

**The intercept does not prove a layer either**

Remove the layer and let the barrier be $\Phi+bT$. Then

$$A^*e^{-(\Phi+bT)/k_BT}=A^*e^{-b/k_B}e^{-\Phi/k_BT}.$$

The plot is the same if $b=-k_B\ln\theta=0.684$ meV/K. This rival has a true barrier of 1.005 eV at 300 K and 1.074 eV at 400 K, whereas the layer model has 0.80 eV throughout. An independent barrier measurement could tell them apart. Current flowing through only a fraction $\theta$ of the assumed area gives the same intercept too.

To find $m^*$, measure it independently of the contact current. A thickness series can help if $\Phi$ and the layer's properties stay fixed: for constant transmission at each thickness, $\ln A_{\rm app}=\ln A^*-2\kappa\delta$, which extrapolates to $A^*$ at $\delta=0$. With wave-matched currents for 0.8 to 1.4 nm and a flat semiconductor band, the extrapolated mass is $0.33\,m_0$ instead of 0.20. In this flat-band case the series removes the huge error but leaves a matching factor of order one. It does not remove errors that are the same at every layer thickness, such as the tunnelling through the depletion barrier discussed below, so it is useful for finding the mass only at low enough doping: with the depletion region included in the wave matching, the same series gives $0.14\,m_0$ at $10^{17}$ donors per cm³ but only about $0.01\,m_0$ at $10^{18}$.

**How this compares with a real contact**

I take $10^{17}$ donors per cm³, which is low for In2O3, and a static permittivity of 9. At 300 K and zero bias the band bending is $V_b=0.72$ eV over a width $W=84.6$ nm, with 0.17 MV/cm at the interface. The bulk density is 4.5% of the effective density of states, so Boltzmann statistics are reasonable.

One neglected effect is tunnelling through the thin tip of the depletion barrier. Let $P(\Delta)$ be the semiclassical probability of crossing the parabolic barrier at energy $\Delta$ below its top. Relative to emission over the top, the current is multiplied by

$$1+\int_0^{V_b}\frac{d\Delta}{k_BT}\,e^{\Delta/k_BT}P(\Delta).$$

Numerically this is 4.2 at 300 K and 2.7 at 400 K. With constant $\theta$, the fitted barrier falls to 0.75 eV and $A_{\rm app}$ to $5.6\times10^{-3}$ A/cm²K². This is a sizeable barrier error, but only a factor 0.65 in the intercept. The semiclassical estimate is rough here, because the energy scale set by the interface field $F$, $(\hbar^2q^2F^2/2m^*)^{1/3}=38$ meV, exceeds $k_BT$. Full wave matching through depletion region, layer and metal, which also includes the matching factors and energy dependence of the layer, gives 0.76 eV and $7.7\times10^{-3}$ A/cm²K², or $0.9\,\theta A^*$. Heavier doping narrows the tip and strengthens the effect considerably: at $10^{18}$ donors per cm³ the same estimate gives a fitted barrier of only about 0.6 eV and lowers the intercept more than tenfold, so the doping must be known before a small intercept is assigned to a layer. The interface field also weakens the threshold suppression found above for a flat band, so the increases in slope and intercept obtained there should not be carried over to this contact.

Image-force lowering without the layer is $\sqrt{qF/4\pi\epsilon}$ in volts, where $F$ is the interface field. With an optical permittivity of 4 it is 78 meV at 300 K and 77 meV at 400 K. It mainly changes the meaning of $\Phi$; its small drift would multiply the intercept by roughly 0.9. The layer itself, with permittivity 8, takes up 19 mV at zero applied bias, and the resulting tilt lowers $\theta$ by 2%.

Real films are also uneven, which this model leaves out. A spot 0.1 nm thinner transmits $e^{0.79}\simeq2.2$ times more, so thin spots carry more than their share. The inferred $\theta$ is the area average of the local transmission, which exceeds the transmission at the average thickness. Traps, pinholes and leakage can add current paths with other temperature dependences. The numbers above therefore show that about a nanometre of oxide can produce an intercept of this order; they do not establish that your contact has one.
